# Does a small $\omega_0/E_F$ guarantee Eliashberg theory?

Put $n=0.2$ electrons per site on a square lattice with nearest-neighbour hopping $t$, couple them to an Einstein phonon of frequency $\omega_0=0.1E_F$, and set the bare coupling to $\lambda_0=0.267$. The first vertex correction, computed with the bare phonon, averages about 0.02 over the Fermi surface and peaks near 0.05. The softest phonon still has $0.62\,\omega_0$, the dressed coupling is a moderate $\lambda=0.62$, and the phonons would not go soft until $\lambda_0\approx0.43$. Both checks of Migdal-Eliashberg (ME) theory examined below, a small vertex and real phonon frequencies, are passed. Yet for heavy ions the uniform metal is lost at or below this coupling: a checkerboard with 1.81 and 0.19 electrons on alternate sites has the same grand potential, and a lower one at any larger coupling.

## The belief and its good reason

The belief is that ME theory has one control parameter, $\lambda\omega_0/E_F$, so that for slow enough phonons it holds at any coupling. The Holstein model is the simplest place to examine it ($\hbar=k_B=1$, no Coulomb repulsion):

$$H=\sum_{k\sigma}\epsilon_k c^\dagger_{k\sigma}c_{k\sigma}+\sum_i\Big[\frac{P_i^2}{2M}+\frac{K X_i^2}{2}+\alpha X_i n_i\Big].$$

Define $\omega_0^2=K/M$, $U=\alpha^2/K$, the site potential $v_i=\alpha X_i$, the density of states per spin $N_0$ at the Fermi level, and $\lambda_0=UN_0$. With $X=(b+b^\dagger)/\sqrt{2M\omega_0}$ the coupling is $g^2=\alpha^2/2M\omega_0=U\omega_0/2$. The phonon propagator is $D(i\nu)=-2\omega_0/(\nu^2+\omega_0^2)$, so $-g^2D=U\,w(\nu)$ with $w(\nu)=\omega_0^2/(\nu^2+\omega_0^2)$. The one-phonon self-energy at $T=0$ is

$$\Sigma(i\omega)=U\int\frac{d\omega'}{2\pi}\,w(\omega-\omega')\,G_{\rm loc}(i\omega'),\qquad G_{\rm loc}=\sum_kG_k,\qquad G_k=\frac{1}{i\omega-\xi_k},$$

where $\sum_k$ is the zone average and $\xi_k=\epsilon_k-\mu$. One empty level $\xi>0$ fixes the sign. At $\omega=0$ the even part of $G$ is $-\xi/(\omega'^2+\xi^2)$, and partial fractions give

$$\int\frac{d\omega}{(\omega^2+a^2)(\omega^2+b^2)}=\frac{\pi/a-\pi/b}{b^2-a^2}=\frac{\pi}{ab(a+b)}.$$

Hence $\Sigma=-(U\omega_0/2)/(\omega_0+\xi)=-g^2/(\omega_0+\xi)$, the second-order lowering from emitting a virtual phonon. For a wide band $G_{\rm loc}=-i\pi N_0\,{\rm sgn}\,\omega'$. With $\nu=\omega-\omega'$ the sign function leaves $\int_{-\infty}^{\omega}w-\int_\omega^\infty w=2\int_0^\omega w=2\omega_0\arctan(\omega/\omega_0)$, so $\Sigma=-i\lambda_0\omega_0\arctan(\omega/\omega_0)$, and $\lambda_0$ is the mass enhancement produced by the bare phonon.

Now apply a weak static potential $V$ of wavevector $q$. To first order $G_{\rm loc}$ acquires the component $P\,V$, with $P(q,i\omega)=\sum_kG_kG_{k+q}$. The self-energy at $\omega=0$ changes by $\Gamma_1V$, which defines the first vertex correction, and the density, $n=2\int\frac{d\omega}{2\pi}G_{\rm loc}$ for two spins up to a constant, changes by $-\chi V$:

$$\Gamma_1(q)=U\int\frac{d\omega}{2\pi}\,w(\omega)\,P(q,i\omega),\qquad \chi(q)=-2\int\frac{d\omega}{2\pi}\,P(q,i\omega).$$

The integrand is the same, and only the vertex carries the weight $w$. For a half-filled flat band, $-E_F<\xi<E_F$, and $q\to0$,

$$P=N_0\int_{-E_F}^{E_F}\frac{d\xi}{(i\omega-\xi)^2}=N_0\Big[\frac{1}{i\omega-E_F}-\frac{1}{i\omega+E_F}\Big]=-\frac{2N_0E_F}{\omega^2+E_F^2}.$$

The partial-fraction integral with $a=\omega_0$, $b=E_F$, and $\int d\omega/(\omega^2+E_F^2)=\pi/E_F$, give

$$\Gamma_1=-\lambda_0\frac{\omega_0}{\omega_0+E_F},\qquad U\chi=2\lambda_0 .$$

The first result is Migdal's argument for this band: $P$ is spread over frequencies of order $E_F$, and $w$ samples a slice of width $\omega_0$. At $\lambda_0=0.4$ and $\omega_0/E_F=0.1$ it gives $-0.4\times0.1/1.1=-0.036$, and it vanishes as $\omega_0\to0$ at any $\lambda_0$. (The statement concerns static transfer, frequency $\ll v_Fq$, which covers almost all scattering between Fermi-surface points.) That the static vertex shrinks for slow phonons is the correct part of the belief, but the linear law is not general. In two dimensions the response has a square-root edge at $q=2k_F$, and there the vertex falls more slowly. For the $n=0.2$ lattice below, at $\lambda_0=0.267$ and $T=0$, lowering $\omega_0/E_F$ from 0.1 to 0.01 takes it from $-0.0081$ to $-0.0008$ at $q=(0.4,0)$, but only from $-0.050$ to $-0.019$ at $q=(2k_F,0)$, closer to $\sqrt{\omega_0/E_F}$ than to $\omega_0/E_F$. The second result contains no $\omega_0$.

## First failure: the phonon softens at order $\lambda_0$

Let $M\to\infty$ at fixed $K$ and $\alpha$, so that $\omega_0\to0$ at fixed $\lambda_0$, the limit in which the belief is strongest. The lattice kinetic energy drops out, the $X_i$ are classical, and the electrons are free particles in the potential $v_i$. At $T=0$ the exact ground state minimizes

$$E[v]=\sum_i\frac{v_i^2}{2U}+E_{\rm el}[v],$$

since $KX^2/2=v^2/2U$. The Hellmann-Feynman theorem gives $\partial E_{\rm el}/\partial v_i=n_i$, so stationary points obey $v_i=-Un_i$. The uniform metal, $v_i=-Un$, is always one. A modulation $\delta v$ of wavevector $q$ induces $\delta n=-\chi\,\delta v$, and integrating $dE_{\rm el}=\sum_in_i\,dv_i$ up from zero amplitude gives

$$\delta E=\tfrac12\Big[\frac1U-\chi(q)\Big]\sum_i\delta v_i^2 .$$

In terms of $X$ the stiffness is $K-\alpha^2\chi=K(1-U\chi)$, so

$$\Omega_q^2=\omega_0^2\,[1-U\chi(q)].$$

The metal is locally unstable once $U\max_q\chi\ge1$, that is beyond $\lambda_s=N_0/\max_q\chi$. For any band a long-wavelength potential $V$ moves the band rigidly against $\mu$ and removes $2N_0V$ electrons, so $\chi(q\to0)=2N_0$ and

$$\lambda_s\le\tfrac12 .$$

The value one half is a ceiling, reached only if no wavevector responds more strongly than $q\to0$. An instability at $q\to0$ is phase separation; at finite $q$ it is charge order.

The ceiling is reached by a parabolic band in two dimensions. Writing $G_aG_b=(G_a-G_b)/(\xi_a-\xi_b)$ and using $\int\frac{d\omega}{2\pi}G=f-\frac12$ turns $\chi$ into the Lindhard sum $2\sum_k(f_k-f_{k+q})/(\epsilon_{k+q}-\epsilon_k)$. The substitution $k\to-k-q$ makes the second term equal to the first, which leaves $4\sum_kf_k/(\epsilon_{k+q}-\epsilon_k)$ as a principal value. Take $\epsilon=k^2$, $k_F=1$, $N_0=1/4\pi$ and $q$ along $x$. The denominator is $2k_xq+q^2$, and the $k_x$ integral over $|k_x|<c=\sqrt{1-k_y^2}$ gives

$$\chi=\frac{1}{\pi^2}\frac{I(q)}{2q},\qquad I=\int_{-1}^1dk_y\,\ln\Big|\frac{q+2c}{q-2c}\Big| .$$

Differentiating gives $I'=\int dk_y\,4c/(4c^2-q^2)$. With $k_y=\sin\theta$ this is $\pi+q^2\int d\theta/(4\cos^2\theta-q^2)$, and $u=\tan\theta$ turns the last integral into $\int_{-\infty}^\infty du/(4-q^2-q^2u^2)$, whose principal value is zero for $q<2$ because the antiderivative is a logarithm that vanishes at both ends. Since $I(0)=0$, $I=\pi q$ and $\chi=1/2\pi=2N_0$ for all $q<2k_F$. Every phonon that connects two Fermi-surface points softens equally.

The static interaction carried by a softened phonon is $\alpha^2/M\Omega_q^2=U/(1-U\chi)$, so the mass enhancement is

$$\lambda=\lambda_0\Big\langle\frac{1}{1-U\chi(k-k')}\Big\rangle_{\rm FS}\;\longrightarrow\;\frac{\lambda_0}{1-2\lambda_0},\qquad \Omega=\omega_0\sqrt{1-2\lambda_0},$$

the arrow and the second formula holding when $\chi=2N_0$. At $\lambda_0=0.4$, $\Omega=0.447\,\omega_0$ and $\lambda=2$. The ceiling applies to the bare $\lambda_0$ only. A coupling constant computed with renormalized phonons is the dressed $\lambda$, and a value above 1 does not contradict it.

One might hope that heavy quasiparticles respond less, $\chi\to2N_0/(1+\lambda)$, and save the phonon. Keep the flat band, assume $\chi$ independent of $q$, and dress $G$ with the wide-band self-energy, $\omega\to\tilde\omega=\omega+\lambda\Omega\arctan(\omega/\Omega)$. The $\xi$ integral is unchanged in form, so

$$r\equiv\frac{\chi}{2N_0}=\frac2\pi\int_0^\infty d\omega\,\frac{E_F}{\tilde\omega^2+E_F^2}.$$

The integral is dominated by $\omega\sim E_F\gg\Omega$, where $\tilde\omega\simeq\omega+\pi\lambda\Omega/2$. Expanding to first order in the shift,

$$1-r\simeq\frac2\pi\cdot\frac{\pi\lambda\Omega}{2}\,E_F\int_0^\infty\frac{2\omega\,d\omega}{(\omega^2+E_F^2)^2}=\frac{\lambda\Omega}{E_F}.$$

The mass enhancement lives within $\Omega$ of the Fermi level and does not alter a response built from the whole band. Iterating $\lambda=\lambda_0/(1-2\lambda_0r)$ and $\Omega=\omega_0\sqrt{1-2\lambda_0r}$ at $\lambda_0=0.4$ gives $r=0.927$, $0.991$, $0.999$ and $\Omega/\omega_0=0.509$, $0.455$, $0.448$ for $\omega_0/E_F=0.1$, $0.01$, $0.001$. Slower phonons soften more, toward 0.447. The coefficient in $1-r$ rests on two omissions of the same order. At $\omega\sim E_F$ the finite band gives the shift $\lambda\Omega\arctan(E_F/\omega)$ in place of $\pi\lambda\Omega/2$, which halves the coefficient, and the vertex correction inside the bubble, left out here, adds back about the same amount. The iterated numbers are therefore indicative only.

With the softened phonon the vertex becomes $-\lambda\Omega/(\Omega+E_F)$, which is $-1.546\times0.0509/1.0509=-0.075$ at $\omega_0/E_F=0.1$, twice the bare value and still small. Above $\lambda_0=1/2$ a real $\Omega$ needs $r<1/2\lambda_0$, hence $1-r>1-1/2\lambda_0$. To leading order $1-r$ is $\lambda\Omega/E_F$ itself, so any surviving solution of these equations has a Migdal parameter that does not vanish as $\omega_0\to0$. Read with the bare coupling $\lambda_0$, the belief is thus refuted within ME theory, provided the phonon is renormalized. Read with the dressed $\lambda$ it survives this step, since $\lambda_0<1/2$ already reaches any $\lambda$ while $\lambda\Omega/E_F\to0$ as $\omega_0\to0$; that reading is tested in the next section. A calculation that holds $\omega_0$ fixed by hand shows nothing at $\lambda_0=1/2$, because it has dropped a term of order $\lambda_0$.

## Second failure: another minimum

Local stability says nothing about distant parts of $E[v]$. Measure $\epsilon_k$ from the band centroid, so that the hopping matrix has no diagonal, and let $E_{\rm kin}<0$ be the band energy per site of the free metal. The uniform state has, per site,

$$E_u=E_{\rm kin}+\frac{(Un)^2}{2U}-Un\cdot n=E_{\rm kin}-\frac{Un^2}{2}.$$

Now set $v_i=-2U$ on a fraction $n/2$ of the sites, $v_i=0$ elsewhere, and take as trial state two electrons on each displaced site. The lattice costs $(n/2)(2U)^2/2U=Un$, the electrons gain $2Un$, and the hopping has zero expectation value. The true minimum therefore lies at or below $-Un$. These frozen bipolarons beat the metal when $-Un<E_{\rm kin}-Un^2/2$, that is for

$$U>U_b=\frac{2|E_{\rm kin}|}{n(2-n)},\qquad\lambda_b=U_bN_0 .$$

This is a variational bound: the metal is lost at or below $\lambda_b$. For a flat band of half-width $D$, $N_0=1/2D$, the Fermi level is $(n-1)D$, and $E_{\rm kin}=N_0D^2[(n-1)^2-1]=-Dn(2-n)/2$. Then $U_b=D$ and $\lambda_b=1/2$ at every filling. Letting the electrons hop lowers the localized state further, so the flat-band metal is lost below one half; whether it survives at the $\lambda_0=0.4$ used above is not decided by this bound. For the dilute square lattice, $\epsilon\simeq-4t+tk^2$ gives $N_0=1/4\pi t$ and $E_{\rm kin}\to-4tn$, so $U_b\to4t$ and $\lambda_b\to1/\pi=0.318$ (at $n=0.001$ the full band gives 0.3185), well below the $\lambda_s=1/2$ of the parabolic band bottom. The two thresholds depend on different things: $\lambda_s$ on the largest static response relative to $N_0$, $\lambda_b$ on $N_0$ times the mean distance of the occupied states from the band centroid, divided by $1-n/2$.

A better competitor is a checkerboard, $v_i=\bar v\pm\Delta$. For

$$\epsilon_k=e_1+e_2,\qquad e_1=-2t(\cos k_x+\cos k_y),\qquad e_2=-4t'\cos k_x\cos k_y,$$

the potential couples $k$ to $k+Q$, $Q=(\pi,\pi)$, under which $e_1$ changes sign and $e_2$ does not. The $2\times2$ matrix has diagonal $e_2+\bar v\pm e_1$ and off-diagonal $\Delta$, so the bands are $e_2+\bar v\pm E_k$ with $E_k=\sqrt{e_1^2+\Delta^2}$. The lattice energy per site is $(\bar v^2+\Delta^2)/2U$. If only the lower band is full, $n=1$ and $\bar v=-U$. Two spins over half the zone equal one average over the full zone, and $\langle e_2\rangle=0$, so

$$E_{\rm cdw}=\frac{U^2+\Delta^2}{2U}-U-\langle E_k\rangle=-\frac U2+e_{\rm cdw},\qquad e_{\rm cdw}=\frac{\Delta^2}{2U}-\langle E_k\rangle,$$

and $\partial e_{\rm cdw}/\partial\Delta=0$ gives $1/U=\langle1/E_k\rangle$; the site densities are $1\pm\Delta/U$. The densities of the two phases differ, so the comparison is made at equal chemical potential. Converting a small fraction $x$ of the volume to the $n=1$ phase takes $x(1-n)$ electrons per site from the metal at the price $\mu=dE_u/dn=\mu_0-Un$, with $\mu_0$ the free Fermi level. Neglecting the interface, the energy changes by $x[E_{\rm cdw}-E_u-\mu(1-n)]$. The terms in $U$ collect to $-U/2+Un^2/2+Un(1-n)=-U(1-n)^2/2$, and the crossing $U_1$ obeys

$$e_{\rm cdw}(U_1)-\frac{U_1(1-n)^2}{2}=E_{\rm kin}+\mu_0(1-n).$$

At fixed total density a phase-separated mixture of the two lies below the uniform metal beyond $U_1$; whether it is the ground state is not decided here.

## The numbers

Energies are in $t$, with a round $t=250$ meV for conversion. Lattice sums use a Fermi smearing $T=0.02t$. It is a numerical device, because minimizing over $v$ is exact only at $T=0$. The lattice vertices are the real part of $\Gamma_1$ at the first Matsubara frequency, with the bare phonon at $\omega_0=0.1E_F$. The smearing is not small on the phonon scale ($2\pi T=0.126t$ against $\omega_0=0.116t$ for $n=0.2$), so these values are not converged to $T=0$: for $n=0.2$ and $\lambda_0=0.267$ they are 0.018 on average and 0.036 at most, while at $T=0$ and $\omega=0$ the average is about 0.02 and the peak, near $|q|=2k_F$, about 0.05. The program and its output follow this text.

**Nearly circular Fermi surface: $t'=0$, $n=0.2$.** Here $\mu_0=-2.8396$, $E_F=1.160$ (290 meV), $N_0=0.0938/t$ and $E_{\rm kin}=-0.6808$. The response is $\chi(0)=0.1876/t=2N_0$, with a maximum of $0.2143/t$ at $q=(0.70\pi,0)$, so $\lambda_s=0.0938/0.2143=0.44$ at this smearing. The smearing rounds the $2k_F$ cusp; at $T=0$ the cusp lies at $(0.724\pi,0)$ with height $0.2175/t$, which lowers $\lambda_s$ to 0.43. The frozen-bipolaron bound is $U_b=2\times0.6808/(0.2\times1.8)=3.78$, or $\lambda_b=0.355$, already below $\lambda_s$. The crossing condition at $T=0$ is met at $U_1=2.847$ (712 meV), $\Delta=2.314$, $e_{\rm cdw}=-2.0413$:

$$-2.0413-0.32\times2.8473=-2.952,\qquad-0.6808-0.8\times2.8396=-2.952 .$$

The assumption of a full lower band holds, since $\mu-\bar v=\mu_0+U_1(1-n)=-0.56$ lies inside the gap $\pm2.31$. Relaxing $\bar v$ and $\Delta$ freely on a smeared $k$ grid gives $U_1=2.848$; the program asserts that the two values agree to 0.3% of $U_1$. Thus $\lambda_1=0.267$, with densities $1\pm2.314/2.847=1.81$ and $0.19$. Other patterns were not searched, so 0.267 is an upper bound on the coupling at which the adiabatic metal is lost. At $U_1$ the metal has $U\chi_{\max}=0.61$, $\Omega_{\min}/\omega_0=\sqrt{0.39}=0.62$, and $\lambda=0.62$ against 0.57 from the parabolic formula. At the ordering vector itself $U\chi(Q)=0.17$: the phonon whose pattern takes over is hardly softened.

This accounts for the opening fact. ME theory with a renormalized phonon keeps the curvature of $E[v]$ at the uniform point, and Migdal's argument controls the effect of small fluctuations about that point. Their bare amplitude is $\langle v^2\rangle^{1/2}=g=\sqrt{U\omega_0/2}=\sqrt{2.848\times0.116/2}=0.41$, which shrinks as $\sqrt{\omega_0}$, while the second minimum lies at a distance of order $\Delta=2.3$ that does not depend on $\omega_0$. A smaller $\omega_0/E_F$ makes the expansion more accurate within the metallic well and tells it less about the other one. Between $\lambda_1$ and $\lambda_s$ the ME solution describes a metastable state.

**Two minima seen directly.** A $10\times10$ cluster with 18 electrons ($n=0.18$, closed shell, $T=0$) allows $E[v]$ to be evaluated by diagonalization at fixed density. The program tests the curvature formula by finite differences against the Lindhard sum at three wavevectors, to 0.1% of $\chi$. The spinodal is at $U_s=1/0.2073=4.82$ and the frozen bound at $U_b=3.84$. Nine separated bipolarons relaxed by iterating $v_i=-Un_i$ cross the uniform energy, $-0.677$ per site, at $U=3.01$, with 1.61 to 1.62 electrons on each central site. There $U\chi_{\max}=0.62$, a randomly perturbed uniform state relaxes back to uniform, and the bipolaron state is also a local minimum, its largest response eigenvalue times $U$ being below 1; both facts are asserted. The straight path between the two configurations rises by 0.015 per site (3.8 meV), an upper bound on the lowest barrier between them.

**Finite $\omega_0$.** To first order in $\omega_0$ each minimum acquires the harmonic zero-point energy $\sum_m(\Omega_m-\omega_0)/2$, counted from the common bare value, with $\Omega_m^2=\omega_0^2(1-U\chi_m)$ and $\chi_m$ the eigenvalues of the static response matrix of that minimum. For $\omega_0=0.116$ the cluster gives $-0.01177$ per site for the metal and $-0.00271$ for the bipolarons: the metal is softer and gains more. At a stationary point only the explicit $U$ dependence counts, $dE/dU=-\langle v^2\rangle/2U^2$, and the difference between the two states has slope $-0.1019$, tested against a finite difference to 1%. The crossing moves up by $(0.01177-0.00271)/0.1019=0.089$, which is 3% of $U=3.01$, and the shift is linear in $\omega_0$ at this order. It was not computed for the infinite lattice; that it is similarly small there, against the distance from 0.27 to 0.43, is a conjecture resting on the cluster.

**Near a van Hove point: $t'=-0.3t$, $n=0.8$.** Now $\mu_0=-1.0997$, $E_F=1.700$ (425 meV) and $N_0=0.3016/t$. The saddle point $(\pi,0)$ has energy $4t'=-1.2$, only 0.10 below the Fermi level, so the smearing matters more: $\chi(0)=0.6117/t$ exceeds $2N_0=0.6032/t$ by 1.4%. The bound $\lambda_b=0.93$ is useless here. The response peaks at $(\pi,\pi)$ with $0.940/t$, so $\lambda_s=0.3016/0.9397=0.32$ at this smearing; the position and height of the peak at $T=0$ were not determined. In this case the checkerboard crossing practically coincides with the softening. The checkerboard falls below the metal at $U_1=1.0635$, against $U_s=1.0641$, with a small amplitude $\Delta=0.06$. The program counts a crossing only once the gain exceeds $10^{-6}$ per site, so this $U_1$ is slightly too high; the gain vanishes at about 1.0628, 0.1% below $U_s$, and at this smearing the onset is weakly first order. At the chemical potential $\mu_0-Un$ of the metal the order then grows: $\Delta=0.16$, $0.39$, $0.84$ and $n=0.805$, $0.874$, $0.999$ at $\lambda_0=0.35$, $0.40$, $0.45$, with grand-potential gains of 0.0005, 0.004 and 0.023 per site. Just before the instability, at $\lambda_0=0.9\lambda_s=0.289$, the softest mode has $0.32\,\omega_0$ and the dressed coupling is 0.98, while the vertex averages 0.065 and peaks at 0.13. The gain at $\lambda_0=0.35$ is tiny against $\omega_0=0.17$, and $\Delta=0.16$ is only half the bare zero-point amplitude $\sqrt{U\omega_0/2}=0.31$, so zero-point or thermal motion of the ions may well destroy the weak order and postpone the visible failure of the uniform theory toward 0.4, where $\Delta=0.39$ exceeds that amplitude, by then 0.34. This is a conjecture, outside the adiabatic calculation. A weakly ordered state could still be treated by an ME expansion about the distorted lattice; what has failed at $\lambda_s$ is the uniform starting point.

## What the thresholds are worth

For this model, at $T\to0$ and $\omega_0/E_F\to0$, the uniform metal is lost at $\lambda_0^*\le\min(\lambda_s,\lambda_b,\lambda_1)\le1/2$. The spinodals found above for two-dimensional bands with a nearly featureless response, 0.43 and 0.5, lie at or near the ceiling, but they are not constants of the theory: the two lattice cases fail by 0.27 and, at the smearing $T=0.02t$, by 0.32, and the dilute limit by $1/\pi$. The ceiling itself rests on the absence of Coulomb repulsion. A long-range repulsion opposes the $q\to0$ instability and phase separation, and an on-site repulsion raises the energy of a bipolaron, so both derivations change and the numbers cannot be carried over to a material. What carries over is the kind of question to be asked. A small vertex and real phonon frequencies establish that the expansion is consistent near the chosen structure. Whether that structure has the lowest energy is a separate comparison of total energies, which solving the Eliashberg equations for that structure alone does not supply.

## Computed values

```
t = 250 meV, smearing T = 0.02 t, w0 = 0.1 E_F in lattice cases
flat lambda0=0.4 w0/EF=0.1: chi/2N0=0.9266 Omega/w0=0.5087 lambda=1.546 vertex bare=-0.03636 dressed=-0.07483
flat lambda0=0.4 w0/EF=0.01: chi/2N0=0.9913 Omega/w0=0.4550 lambda=1.932 vertex bare=-0.00396 dressed=-0.00875
flat lambda0=0.4 w0/EF=0.001: chi/2N0=0.9991 Omega/w0=0.4480 lambda=1.993 vertex bare=-0.00040 dressed=-0.00089
flat adiabatic limit: Omega/w0=0.4472 lambda=2.000
dilute square lattice n=0.001: lambda_b=0.3185, 1/pi=0.3183
A: t'=-0.3 t, n=0.8, mu0=-1.0997 t, E_F=1.7003 t, N0=0.3016/t, E_kin=-1.4826 t
A: w0=0.1700 t = 42.5 meV, E_F=425 meV
A: chi(0)=0.6117/t, chi(pi,pi)=0.9397/t, chi_max=0.9397/t
A: peak q=(1.000,1.000) pi, U_s=1.0641 t, lambda_s=0.3209
A: frozen-bipolaron bound U_b=3.0888 t, lambda_b=0.9315
A: checkerboard crossing U1=1.0635 t = 266 meV, lambda1=0.3207
A: there Delta=0.0605 t, n_cdw=0.7956, U chi(pi,pi)=0.999, U chi_max=0.999
A: metal at lambda0=0.2888: Omega_min/w0=0.316, dressed lambda=0.984, parabolic formula=0.684
A: |vertex| FS average=0.0653, maximum=0.1293
A: lambda0=0.30: Omega_cdw-Omega_unif=0.00000 t/site, Delta=0.000 t, n=0.800
A: lambda0=0.35: Omega_cdw-Omega_unif=-0.00054 t/site, Delta=0.156 t, n=0.805
A: lambda0=0.40: Omega_cdw-Omega_unif=-0.00422 t/site, Delta=0.385 t, n=0.874
A: lambda0=0.45: Omega_cdw-Omega_unif=-0.02257 t/site, Delta=0.840 t, n=0.999
B: t'=0.0 t, n=0.2, mu0=-2.8396 t, E_F=1.1604 t, N0=0.0938/t, E_kin=-0.6808 t
B: w0=0.1160 t = 29.0 meV, E_F=290 meV
B: chi(0)=0.1876/t, chi(pi,pi)=0.0594/t, chi_max=0.2143/t
B: peak q=(0.703,0.000) pi, U_s=4.6663 t, lambda_s=0.4375
B: frozen-bipolaron bound U_b=3.7822 t, lambda_b=0.3546
B: checkerboard crossing U1=2.8477 t = 712 meV, lambda1=0.2670
B: there Delta=2.3146 t, n_cdw=1.0000, U chi(pi,pi)=0.169, U chi_max=0.610
B: metal at lambda0=0.2670: Omega_min/w0=0.624, dressed lambda=0.616, parabolic formula=0.573
B: |vertex| FS average=0.0176, maximum=0.0359
B: T=0 tangent condition: U1=2.8473 t, Delta=2.3141 t, e_cdw=-2.0413 t
C: 10x10, n=0.18, E_kin=-0.6283 t, chi_max=0.2073/t, U_s=4.823 t, U_b=3.836 t
C: relaxed-bipolaron crossing U=3.006 t, U chi_max=0.623, site density=1.619
C: E_unif=-0.6770 t/site, straight-path barrier=0.0152 t/site = 3.8 meV/site
C: w0=0.1160 t, zero point: uniform=-0.01177, bipolaron=-0.00271 t/site
C: d(E_bp-E_unif)/dU=-0.1019, crossing shift=0.0889 t = 3.0 %
```
